**Thermal width of an inelastic tunnelling peak**

The program tests the result that a sharp vibration of energy \(\hbar\omega\) gives a peak in \(d^2I/dV^2\) with full width at half maximum 5.44 \(kT/e\). Here \(I\) is the current, \(V\) the bias, \(T\) the common electrode temperature, \(k\) Boltzmann's constant and \(e\) the elementary charge. It asserts that the defining integral of the current, its finite-difference second derivative and the numerical convolution of two Fermi edges agree with the closed forms. It also asserts that the vibration's occupation, when independent of bias, drops out of the line shape, for occupations of 0.05 and 4. A separate calculation on a voltage axis at 77 K confirms the position, height and width of the peak. The output gives a width of 1.97 mV at 4.2 K and 141 mV at 300 K. It also shows that a 1 meV vibrational linewidth raises the 4.2 K value to 2.62 mV, and that weighting the initial energies by the barrier transmission, while ignoring how the bias lowers the barrier, would give 4.65 \(kT/e\) at 300 K.

## Check in Python

```python
"""
Result under test: the inelastic-tunnelling peak in d2I/dV2 from one sharp
vibration has full width at half maximum (FWHM) of about 5.4 kT/e.

Symbols (energies in units of kT unless a unit is given):
  f(x) = 1/(exp(x)+1)   Fermi function;   b = -df/dx   thermal edge
  F(u) = integral of f(x)[1-f(x+u)] dx,   u = (eV - hbar*omega)/kT
  K(u) = F''(u) = integral of b(x) b(x+u) dx,   the line shape
  N    = occupation of the vibration, independent of the bias
  g    = step of the conductance at the vibrational threshold
"""
import numpy as np
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import expit

# ---------- definitions evaluated by explicit sums ----------
dx = 0.1
x_grid = np.arange(-2200, 2201) * dx


def edge(x):
    return expit(x) * expit(-x)


def rate_quad(u):
    """F(u) from its defining integral."""
    u = np.atleast_1d(u)[:, None]
    return (expit(-x_grid) * expit(x_grid + u)).sum(axis=1) * dx


def edge_convolution(u, ratio=1.0):
    """Overlap of two edges; the second has temperature ratio*T."""
    step = 0.1 * min(1.0, ratio)
    x = np.arange(-40.0, 40.0 + step, step)
    second = edge((x + np.atleast_1d(u)[:, None]) / ratio) / ratio
    return (edge(x) * second).sum(axis=1) * step


def net_current(v, w, occupation):
    """Emission and absorption, forward minus backward, in units g*kT/e."""
    emission = rate_quad(v - w) - rate_quad(-v - w)
    absorption = rate_quad(v + w) - rate_quad(-v + w)
    return (occupation + 1) * emission + occupation * absorption


# ---------- derived closed forms ----------
def rate_closed(u):
    u = np.asarray(u, dtype=float)
    small = np.abs(u) < 1e-8
    safe = np.where(small, 1.0, u)
    return np.where(small, 1 + u / 2, safe / (-np.expm1(-safe)))


def line_closed(u):
    y = np.minimum(np.abs(np.asarray(u, dtype=float)) / 2, 300.0)
    small = y < 1e-3
    safe = np.where(small, 1.0, y)
    full = (safe / np.tanh(safe) - 1) / (2 * np.sinh(safe) ** 2)
    return np.where(small, 1 / 6 - y**2 / 15, full)


def measured_fwhm(x, curve):
    """FWHM and peak position of a sampled single peak."""
    spline = CubicSpline(x, curve)
    fine = np.linspace(x[0], x[-1], 40001)
    values = spline(fine)
    top = values.max()
    crossings = CubicSpline(x, curve - top / 2).roots(extrapolate=False)
    assert len(crossings) == 2
    return crossings[1] - crossings[0], fine[values.argmax()]


# ---------- tests of the derivation ----------
u = np.linspace(-14, 14, 561)
F_numeric = rate_quad(u)
assert np.allclose(F_numeric, rate_closed(u), atol=1e-10)
assert np.allclose(rate_quad(-u), F_numeric - u, atol=1e-10)

h = 0.05  # finite-difference step; truncation error is below 1e-5
F_second = (rate_quad(u + h) - 2 * F_numeric + rate_quad(u - h)) / h**2
K_numeric = edge_convolution(u)
assert np.allclose(F_second, K_numeric, atol=2e-5)
assert np.allclose(K_numeric, line_closed(u), atol=1e-11)
assert np.all(np.diff(K_numeric[u >= -1e-12]) < 0)  # one peak only

u_wide = np.linspace(-36, 36, 721)
K_wide = edge_convolution(u_wide)
area = K_wide.sum() * (u_wide[1] - u_wide[0])
variance = (K_wide * u_wide**2).sum() * (u_wide[1] - u_wide[0])
assert abs(area - 1) < 1e-9
assert abs(variance - 2 * np.pi**2 / 3) < 1e-7

# All four processes, overlapping peaks, cold and hot vibration
v, w = np.linspace(-12, 12, 97), 3.0
for occupation in (0.05, 4.0):
    second = (net_current(v + h, w, occupation)
              - 2 * net_current(v, w, occupation)
              + net_current(v - h, w, occupation)) / h**2
    predicted = line_closed(v - w) - line_closed(v + w)
    assert np.allclose(second, predicted, atol=3e-5)

half_y = brentq(lambda y: (y / np.tanh(y) - 1) / np.sinh(y)**2 - 1 / 6,
                0.5, 3.0)
width = 4 * half_y
width_numeric, _ = measured_fwhm(u, K_numeric)
assert abs(width - width_numeric) < 1e-4
assert round(width, 1) == 5.4

single_width = 4 * np.arccosh(np.sqrt(2))
single_numeric, _ = measured_fwhm(u, edge(u))
assert abs(single_width - single_numeric) < 1e-4
cold_u = np.linspace(-8, 8, 161)
cold_width, _ = measured_fwhm(cold_u, edge_convolution(cold_u, 0.05))
assert abs(cold_width - single_width) < 0.02  # second edge is nearly sharp
quadrature_width = np.sqrt(2) * single_width
gaussian_width = np.sqrt(8 * np.log(2) * variance)
assert quadrature_width < width < gaussian_width

# ---------- worked example: rough typical junction parameters ----------
k_eV = const.k / const.e
temperature = 4.2          # K
mode_eV = 0.360            # eV
resistance = 1000.0        # ohm, at zero bias
step_fraction = 0.01       # inelastic step / zero-bias elastic conductance
barrier_eV = 2.0           # eV
thickness_nm = 1.5         # nm
fermi_eV = 5.0             # eV
modulation_V = 0.5e-3      # V, zero-to-peak amplitude
lifetime_eV = 1.0e-3       # eV, Lorentzian FWHM
kT = k_eV * temperature
step_S = step_fraction / resistance
peak_height = step_S / (6 * kT)

# Width and position directly on a voltage axis at 77 K
kT77 = k_eV * 77.0
bias = np.linspace(0.33, 0.39, 121)
hV = 0.5e-3
second_V = sum(c * net_current((bias + s * hV) / kT77, mode_eV / kT77, 0.0)
               for c, s in ((1, 1), (-2, 0), (1, -1))) * kT77 / hV**2
width77, position77 = measured_fwhm(bias, second_V)
assert abs(width77 / (width * kT77) - 1) < 1e-3
assert abs(position77 - mode_eV) < 1e-4
assert abs(second_V.max() * 6 * kT77 - 1) < 1e-3

# Lock-in second harmonic with finite modulation
theta = (np.arange(400) + 0.5) * 2 * np.pi / 400


def second_harmonic(shift, amplitude):
    swept = rate_closed(shift[:, None] + amplitude * np.cos(theta))
    return 2 * (swept * np.cos(2 * theta)).mean(axis=1)


small_signal = second_harmonic(u, 0.05) / (0.05**2 / 4)
assert np.allclose(small_signal, line_closed(u), atol=1e-4)
width_modulated, _ = measured_fwhm(u, second_harmonic(u, modulation_V / kT))

# Lorentzian vibration: equal-probability points of the distribution
angles = ((np.arange(4000) + 0.5) / 4000 - 0.5) * np.pi
offsets = lifetime_eV / (2 * kT) * np.tan(angles)
broadened = line_closed(u[:, None] - offsets).mean(axis=1)
width_lifetime, _ = measured_fwhm(u, broadened)
assert width_modulated > width and width_lifetime > width

# WKB transmission of a tilted barrier, normal incidence, free mass
wave_factor = np.sqrt(2 * const.m_e * const.e) / const.hbar * 1e-9
nodes, weights = np.polynomial.legendre.leggauss(32)
unit_nodes, unit_weights = (nodes + 1) / 2, weights / 2


def transmission(energy, voltage):
    height = (barrier_eV - np.asarray(energy)[..., None]
              - voltage * unit_nodes)
    action = (np.sqrt(height) * unit_weights).sum(axis=-1)
    return np.exp(-2 * wave_factor * thickness_nm * action)


def elastic_current(voltage):
    """Zero-temperature elastic current in amperes."""
    energies = -voltage * unit_nodes
    total = voltage * (transmission(energies, voltage) * unit_weights).sum()
    return total / transmission(0.0, 0.0) / resistance


def elastic_second(voltage, step=0.005):
    return (elastic_current(voltage + step) - 2 * elastic_current(voltage)
            + elastic_current(voltage - step)) / step**2


slope = wave_factor * thickness_nm / np.sqrt(barrier_eV)  # d ln T/dE, 1/eV
slope_numeric = np.log(transmission(1e-4, 0.0)
                       / transmission(-1e-4, 0.0)) / 2e-4
assert abs(slope / slope_numeric - 1) < 1e-5
background = elastic_second(mode_eV)
width_V = width * kT
background_change = (elastic_second(mode_eV + width_V / 2)
                     - elastic_second(mode_eV - width_V / 2))


def weighted_line(shift, exponent):
    """Line shape when initial energies carry weight exp(exponent*x)."""
    z = x_grid + shift[:, None]
    edge_slope = -edge(z) * np.tanh(z / 2)
    weight = np.exp(exponent * x_grid) * expit(-x_grid)
    return (weight * edge_slope).sum(axis=1) * dx


assert np.allclose(weighted_line(u, 0.0), K_numeric, atol=1e-10)
kT300 = k_eV * 300.0
width_slope4, _ = measured_fwhm(u, weighted_line(u, slope * kT))
width_slope300, _ = measured_fwhm(u, weighted_line(u, slope * kT300))
peak300 = step_S / (6 * kT300)
field = mode_eV / (thickness_nm * 1e-7) / 1e6
power = mode_eV**2 / resistance
thermal_resistance = 0.01 * temperature / power


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("LINE SHAPE")
show("half-height root y", half_y, digits=5)
show("FWHM of two edges", width, "kT/e", 5)
show("FWHM from numerical convolution", width_numeric, "kT/e", 5)
show("FWHM of one edge", single_width, "kT/e", 5)
show("FWHM, second electrode at 0.05 T", cold_width, "kT/e")
show("two single widths in quadrature", quadrature_width, "kT/e")
show("Gaussian of same variance, FWHM", gaussian_width, "kT/e")
show("peak value K(0)", float(line_closed(0.0)))
show("area of K", area)
show("variance of K", variance, "(kT)^2")
print("EXAMPLE INPUTS (rough typical values)")
show("temperature", temperature, "K")
show("vibrational quantum", mode_eV * 1e3, "meV")
show("junction resistance", resistance, "ohm")
show("conductance step / zero-bias elastic conductance", step_fraction)
show("barrier height", barrier_eV, "eV")
show("barrier thickness", thickness_nm, "nm")
show("electrode Fermi energy", fermi_eV, "eV")
show("modulation amplitude, zero to peak", modulation_V * 1e3, "mV")
show("vibrational lifetime FWHM", lifetime_eV * 1e3, "meV")
print("EXAMPLE RESULTS")
show("kT at 4.2 K", kT * 1e3, "meV")
show("FWHM at 4.2 K", width_V * 1e3, "mV")
show("FWHM at 77 K", width * kT77 * 1e3, "mV")
show("FWHM at 77 K from I(V) differences", width77 * 1e3, "mV")
show("FWHM at 300 K", width * kT300 * 1e3, "mV")
show("conductance step = peak area", step_S * 1e6, "uS")
show("peak height at 4.2 K", peak_height * 1e3, "mA/V^2")
show("peak height at 300 K", peak300 * 1e3, "mA/V^2")
show("temperature for 10 mV FWHM", 0.010 / (width * k_eV), "K")
print("NEGLECTED EFFECTS")
show("FWHM with modulation, 4.2 K", width_modulated * kT * 1e3, "mV")
show("FWHM with lifetime, 4.2 K", width_lifetime * kT * 1e3, "mV")
show("transmission slope d ln T/dE", slope, "1/eV")
show("slope times kT, 4.2 K", slope * kT, digits=3)
show("slope times kT, 300 K", slope * kT300, digits=3)
show("FWHM with slope, no barrier lowering, 4.2 K", width_slope4, "kT/e")
show("FWHM with slope, no barrier lowering, 300 K", width_slope300, "kT/e")
show("elastic background at peak", background * 1e3, "mA/V^2", 3)
show("background / peak, 4.2 K", background / peak_height, digits=3)
show("background / peak, 300 K", background / peak300, digits=3)
show("background change over FWHM / peak, 4.2 K",
     background_change / peak_height, digits=2)
show("kT / Fermi energy, 4.2 K", kT / fermi_eV, digits=2)
show("oxide field at peak", field, "MV/cm", 3)
show("Joule power at peak from zero-bias resistance", power * 1e3, "mW", 3)
show("thermal resistance for 1% heating at that power", thermal_resistance, "K/W", 3)
print("all assertions hold")
```

Printed output:

```
LINE SHAPE
half-height root y: 1.3598
FWHM of two edges: 5.4392 kT/e
FWHM from numerical convolution: 5.4392 kT/e
FWHM of one edge: 3.5255 kT/e
FWHM, second electrode at 0.05 T: 3.534 kT/e
two single widths in quadrature: 4.986 kT/e
Gaussian of same variance, FWHM: 6.04 kT/e
peak value K(0): 0.1667
area of K: 1
variance of K: 6.58 (kT)^2
EXAMPLE INPUTS (rough typical values)
temperature: 4.2 K
vibrational quantum: 360 meV
junction resistance: 1000 ohm
conductance step / zero-bias elastic conductance: 0.01
barrier height: 2 eV
barrier thickness: 1.5 nm
electrode Fermi energy: 5 eV
modulation amplitude, zero to peak: 0.5 mV
vibrational lifetime FWHM: 1 meV
EXAMPLE RESULTS
kT at 4.2 K: 0.3619 meV
FWHM at 4.2 K: 1.969 mV
FWHM at 77 K: 36.09 mV
FWHM at 77 K from I(V) differences: 36.09 mV
FWHM at 300 K: 140.6 mV
conductance step = peak area: 10 uS
peak height at 4.2 K: 4.605 mA/V^2
peak height at 300 K: 0.06447 mA/V^2
temperature for 10 mV FWHM: 21.34 K
NEGLECTED EFFECTS
FWHM with modulation, 4.2 K: 2.038 mV
FWHM with lifetime, 4.2 K: 2.62 mV
transmission slope d ln T/dE: 5.434 1/eV
slope times kT, 4.2 K: 0.00197
slope times kT, 300 K: 0.14
FWHM with slope, no barrier lowering, 4.2 K: 5.415 kT/e
FWHM with slope, no barrier lowering, 300 K: 4.65 kT/e
elastic background at peak: 3.61 mA/V^2
background / peak, 4.2 K: 0.783
background / peak, 300 K: 55.9
background change over FWHM / peak, 4.2 K: 0.0061
kT / Fermi energy, 4.2 K: 7.2e-05
oxide field at peak: 2.4 MV/cm
Joule power at peak from zero-bias resistance: 0.13 mW
thermal resistance for 1% heating at that power: 324 K/W
all assertions hold
```
